**Strain relief by the components of a misfit dislocation's Burgers vector**

For an array of spacing $p$, the in-plane edge component $b_m$ gives a mean normal strain $b_m/p$, the screw component $b_l$ gives shear and twist, and the normal edge component $b_n$ gives tilt. The program asserts the mean normal strain, shear strain and tilt by integrating isotropic dislocation fields in a half-space with a free surface, for three Poisson ratios. It also asserts that the Peach–Koehler force on a threading arm equals the slope of the film energy computed from the full cubic stiffness, and that equal biaxial mismatch on (001) does no work on a pure screw. Further assertions cover the twist and shear of two orthogonal arrays, an unequal mismatch and a (110) surface, where screws can couple to the stress. Direct sampling of random dislocation positions agrees with the variance formula within the asserted 10%. For a 200 nm film with mismatch $f=0.008$ and 60° dislocations 40 nm apart, the output shows 60% relaxation. Using the whole Burgers vector would give 120%, and using the whole edge component 104%.

## Numerical check

```python
"""
Result under test: an array of misfit dislocations (spacing p) under a film
relieves equal biaxial mismatch f only through b_m, the edge part of the
Burgers vector lying in the interface. The screw part b_l gives in-plane
shear and twist; the edge part b_n normal to the interface gives tilt.
n = film normal, l = line direction, m = n x l, h = film thickness.
Sign: going along +m, the film displacement gains b at each dislocation.
Units: nm, GPa; hence GPa nm = J/m^2 and GPa nm^2 = nN.
"""
import numpy as np

# ---------- inputs: rough values, regime of Si0.8Ge0.2 on Si(001) ----------
a_lat = 0.543
f = 0.008
h = 200.0
p = 40.0
C11, C12, C44 = 166.0, 64.0, 80.0
nu_iso = 0.28


def unit(v):
    v = np.array(v, float)
    return v / np.linalg.norm(v)


# ---------- Burgers vectors of the crystal, line along [110] ----------
n = unit([0, 0, 1])
l = unit([1, 1, 0])
m = np.cross(n, l)
all_b = []
for i, j in ((0, 1), (0, 2), (1, 2)):
    for si in (1, -1):
        for sj in (1, -1):
            v = np.zeros(3)
            v[i], v[j] = si, sj
            all_b.append(a_lat / 2 * v)
b_len = np.linalg.norm(all_b[0])
sixty = [b for b in all_b
         if b @ m > 1e-9 and abs(abs(b @ l) / b_len - 0.5) < 1e-9]
assert len(sixty) == 4
for b in sixty:
    assert np.isclose(b @ m, b_len / 2)
    assert np.isclose(abs(b @ n), b_len / np.sqrt(2))
plane = np.array([1, -1, 1])
same_plane = [b for b in sixty if abs(b @ plane) < 1e-9]
assert len(same_plane) == 2
assert np.isclose(same_plane[0] @ l, -(same_plane[1] @ l))
assert np.isclose(same_plane[0] @ n, same_plane[1] @ n)
bm = sixty[0] @ m
bl = abs(sixty[0] @ l)
bn = abs(sixty[0] @ n)
b_edge = np.hypot(bm, bn)


# ---------- dislocation fields in a half-space y<0, core at y=-h ----------
# Complex stress potentials; shear modulus set to 1 (strains do not need it).
def potentials(x, y, b_x, b_y, nu):
    z = x + 1j * y
    z0 = -1j * h
    c = np.conj(z0)
    A = -(b_x + 1j * b_y) / (4j * np.pi * (1 - nu))
    Ac = np.conj(A)
    q0, q = 1 / (z - z0), 1 / (z - c)
    d1 = -A * q + Ac * (c - z0) * q * q
    d2 = A * q * q - 2 * Ac * (c - z0) * q * q * q
    phi1 = A * q0 + d1
    phi2 = -A * q0 * q0 + d2
    psi1 = Ac * q0 + A * c * q0 * q0 - Ac * q - d1 - z * d2
    return z, phi1, phi2, psi1


def edge_field(x, y, b_x, b_y, nu):
    """normal strain along x, stresses yy and xy, rotation"""
    z, phi1, phi2, psi1 = potentials(x, y, b_x, b_y, nu)
    trace = 4 * phi1.real
    D = 2 * (np.conj(z) * phi2 + psi1)
    sxx, syy = (trace - D.real) / 2, (trace + D.real) / 2
    exx = ((1 - nu) * sxx - nu * syy) / 2
    return exx, syy, D.imag / 2, 2 * (1 - nu) * phi1.imag


def screw_shear(x, y, b_s):
    """tensor shear strain (half the engineering shear) in the interface"""
    up, dn = y + h, y - h
    return b_s / (4 * np.pi) * (up / (x**2 + up**2) - dn / (x**2 + dn**2))


# the field carries the stated Burgers vector and leaves the surface free
ang = 2 * np.pi * np.arange(400) / 400
ring = 5.0 * np.exp(1j * ang)
z, phi1, phi2, psi1 = potentials(ring.real, ring.imag - h, bm, bn, nu_iso)
dz = 1j * ring * 2 * np.pi / 400
kappa = 3 - 4 * nu_iso
jump = np.sum((kappa * phi1 - np.conj(phi1)) * dz
              - (z * np.conj(phi2) + np.conj(psi1)) * np.conj(dz)) / 2
assert abs(jump + (bm + 1j * bn)) < 1e-8
xs = np.linspace(-500, 500, 101)
_, syy, sxy, _ = edge_field(xs, 0.0, bm, bn, nu_iso)
assert np.max(np.abs(syy)) < 1e-12 and np.max(np.abs(sxy)) < 1e-12

# integrals over the whole line y = const (mean of an array = integral / p)
N = 4000
theta = -np.pi / 2 + (np.arange(N) + 0.5) * np.pi / N
xline = h * np.tan(theta)
weight = h / np.cos(theta)**2 * np.pi / N
for nu in (0.1, nu_iso, 0.4):
    for y, share in ((-0.5 * h, 1.0), (-0.2 * h, 1.0), (-3 * h, 0.0)):
        e, _, _, w = edge_field(xline, y, bm, 0.0, nu)
        assert abs(weight @ e - share * bm) < 1e-7
        assert abs(weight @ w) < 1e-7
        e, _, _, w = edge_field(xline, y, 0.0, bn, nu)
        assert abs(weight @ e) < 1e-7
        assert abs(weight @ w - share * bn) < 1e-7
        s = screw_shear(xline, y, bl)
        assert abs(weight @ s - share * bl / 2) < 1e-7
ymid = -h / 2
mean_normal = weight @ edge_field(xline, ymid, bm, bn, nu_iso)[0] / p
mean_tilt = weight @ edge_field(xline, ymid, bm, bn, nu_iso)[3] / p
mean_shear = weight @ screw_shear(xline, ymid, bl) / p

# ---------- film stress and energy from the full cubic stiffness ----------
I3 = np.eye(3)
C = (C12 * np.einsum('ij,kl->ijkl', I3, I3)
     + C44 * (np.einsum('ik,jl->ijkl', I3, I3)
              + np.einsum('il,jk->ijkl', I3, I3)))
for i in range(3):
    C[i, i, i, i] += C11 - C12 - 2 * C44


def film_stress(E, normal):
    """stress for in-plane strain E with a traction-free film surface"""
    K = np.einsum('ijkl,j,l->ik', C, normal, normal)
    s0 = np.einsum('ijkl,kl->ij', C, E)
    g = np.linalg.solve(K, -s0 @ normal)
    out = (np.outer(g, normal) + np.outer(normal, g)) / 2
    return s0 + np.einsum('ijkl,kl->ij', C, out)


def film_energy(E, normal):
    return 0.5 * h * np.sum(film_stress(E, normal) * E)


def in_plane(beta, normal):
    P = I3 - np.outer(normal, normal)
    return P @ (beta + beta.T) @ P / 2


P001 = I3 - np.outer(n, n)
stress = film_stress(-f * P001, n)
M = C11 + C12 - 2 * C12**2 / C11
assert np.allclose(stress, -M * f * P001)


def arm_force(sig, b, arm, line):
    return np.cross(sig @ b, arm) @ line


def energy_slope(b, E0):
    dq = 1e-3
    rel = in_plane(np.outer(b, m), n)
    return (film_energy(E0 + dq * rel, n)
            - film_energy(E0 - dq * rel, n)) / (2 * dq)


forces = []
for b in sixty:
    arm = np.cross(np.cross(l, b), l)
    arm = arm * h / (arm @ n)
    F = arm_force(stress, b, arm, l)
    assert np.isclose(F, -M * f * h * (b @ m))
    assert np.isclose(F, energy_slope(b, -f * P001))
    forces.append(abs(F))
pure_screw = b_len * l
assert abs(energy_slope(pure_screw, -f * P001)) < 1e-9

# limits: unequal mismatch, and a surface of lower symmetry
f1, f2 = 0.008, 0.004
E_uneq = -np.diag([f1, f2, 0.0])
F_uneq = arm_force(film_stress(E_uneq, n), pure_screw,
                   h * n + 0.7 * h * m, l)
assert np.isclose(F_uneq, (C11 - C12) * (f1 - f2) * b_len * h / 2)
assert np.isclose(F_uneq, energy_slope(pure_screw, E_uneq))


def max_shear_stress(normal, axis):
    S = film_stress(-f * (I3 - np.outer(normal, normal)), normal)
    other = np.cross(normal, axis)
    vals = []
    for t in np.linspace(0, np.pi, 181):
        line = np.cos(t) * axis + np.sin(t) * other
        vals.append(abs(line @ S @ np.cross(normal, line)))
    return max(vals)


shear001 = max_shear_stress(n, unit([1, 0, 0]))
shear111 = max_shear_stress(unit([1, 1, 1]), unit([1, -1, 0]))
shear110 = max_shear_stress(unit([1, 1, 0]), unit([0, 0, 1]))
assert shear001 < 1e-10 and shear111 < 1e-10 and shear110 > 0.01

# ---------- two orthogonal arrays with either choice of screw signs --------
l2 = m
m2 = np.cross(n, l2)


def two_arrays(s1, s2):
    return (np.outer(bm * m + s1 * l, m)
            + np.outer(bm * m2 + s2 * l2, m2)) / p


relief = bm / p
E_start = film_energy(-f * P001, n)
E_noscrew = film_energy(-f * P001 + in_plane(two_arrays(0, 0), n), n)
beta_tw = two_arrays(bl, bl)
beta_sh = two_arrays(bl, -bl)
E_twist = film_energy(-f * P001 + in_plane(beta_tw, n), n)
E_shear = film_energy(-f * P001 + in_plane(beta_sh, n), n)
twist = abs(l @ (beta_tw - beta_tw.T) @ m) / 2
shear2 = abs(l @ in_plane(beta_sh, n) @ m)
assert np.isclose(E_twist, E_noscrew)
assert np.isclose(E_noscrew, M * (f - relief)**2 * h)
assert np.isclose(E_shear - E_noscrew, (C11 - C12) * (bl / p)**2 * h)
assert np.isclose(twist, bl / p) and np.isclose(shear2, bl / p)
for beta in (beta_tw, beta_sh):
    assert np.isclose(np.trace(in_plane(beta, n)), 2 * relief)

# screw part of one array, seen along the cube axes at 45 degrees
screw_only = in_plane(np.outer(bl * l, m) / p, n)
diag_a, diag_b = screw_only[0, 0], screw_only[1, 1]
assert np.isclose(abs(diag_a), bl / (2 * p))
assert np.isclose(diag_a, -diag_b)

# ---------- effects left out of the mean-strain model ----------
cores = p * np.arange(-4000, 4001)
phase = np.linspace(0, p, 40, endpoint=False)


def ripple(height):
    X = phase[:, None] - cores[None, :]
    e = edge_field(X, -h + height, bm, bn, nu_iso)[0].sum(axis=1)
    return (e.max() - e.min()) / 2


ripple_near, ripple_mid = ripple(20.0), ripple(h / 2)
assert ripple_mid < 1e-4 * relief

# random positions: variance = (1/p) * integral of the squared single field
e_one = edge_field(xline, ymid, bm, bn, nu_iso)[0]
s_one = screw_shear(xline, ymid, bl)
rms_normal = np.sqrt(weight @ e_one**2 / p)
rms_shear = np.sqrt(weight @ s_one**2 / p)
rng = np.random.default_rng(7)
L = 1000 * p
probe = np.linspace(-L / 4, L / 4, 200)
var_e, var_s = [], []
for _ in range(20):
    X = probe[:, None] - rng.uniform(-L / 2, L / 2, 1000)[None, :]
    signs = rng.choice([-1.0, 1.0], 1000)
    e = edge_field(X, ymid, bm, bn, nu_iso)[0].sum(axis=1)
    s = screw_shear(X, ymid, bl) @ signs
    var_e.append(np.mean((e - relief)**2))
    var_s.append(np.mean(s**2))
sample_e, sample_s = np.sqrt(np.mean(var_e)), np.sqrt(np.mean(var_s))
# finite sample: about 2000 independent stretches, so a few per cent
assert abs(sample_e / rms_normal - 1) < 0.10
assert abs(sample_s / rms_shear - 1) < 0.10

second_order = np.linalg.norm((I3 + np.outer(bl * l, m) / p) @ m) - 1
dT, x_ge = 550.0, 0.2
alpha_si, alpha_ge = 2.6e-6, 5.9e-6
thermal = x_ge * (alpha_ge - alpha_si) * dT
wafer = 0.7e6
wafer_share = 4 * h / wafer
f_low, f_high = 0.0075, 0.0085

# ---------- results ----------
print(f"lattice parameter a = {a_lat:.3f} nm; mismatch f = {f:.4f}")
print(f"film thickness h = {h:.0f} nm; spacing p = {p:.0f} nm")
print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Poisson ratio in isotropic field check = {nu_iso:.2f}")
print(f"Burgers vector length b = {b_len:.4f} nm")
print(f"screw part |b_l| = {bl:.4f} nm")
print(f"in-plane edge part b_m = {bm:.4f} nm")
print(f"normal edge part |b_n| = {bn:.4f} nm")
print(f"whole edge part = {b_edge:.4f} nm")
print(f"field average, normal strain = {mean_normal:.6f}")
print(f"field average, shear strain (one array) = {mean_shear:.6f}")
print(f"field average, tilt = {mean_tilt:.6f} rad")
print(f"formula b_m/p = {relief:.6f}")
print(f"relaxation from b_m = {100*relief/f:.1f} %")
print(f"mistaken relaxation from |b| = {100*b_len/p/f:.1f} %")
print(f"mistaken relaxation, whole edge = {100*b_edge/p/f:.1f} %")
print(f"residual compressive strain = {f-relief:.5f}")
print(f"spacing for full relief, b_m/f = {bm/f:.1f} nm")
print(f"mistaken spacing |b|/f = {b_len/f:.1f} nm")
print(f"biaxial modulus M = {M:.1f} GPa")
print(f"initial film stress = {stress[0,0]:.3f} GPa")
print(f"initial threading force, least of 4 = {min(forces):.2f} nN")
print(f"initial threading force, largest of 4 = {max(forces):.2f} nN")
print(f"film energy, no dislocations = {E_start:.3f} J/m^2")
print(f"film energy, relief without screw = {E_noscrew:.3f} J/m^2")
print(f"film energy, screws as twist = {E_twist:.3f} J/m^2")
print(f"film energy, screws as shear = {E_shear:.3f} J/m^2")
print(f"twist of two arrays = {twist:.5f} rad = "
      f"{np.degrees(twist):.3f} deg")
print(f"shear strain of two arrays = {shear2:.5f}")
print(f"screw strain along [100], [010] = {diag_a:.5f}, {diag_b:.5f}")
print(f"unequal mismatch f1, f2 = {f1:.4f}, {f2:.4f}")
print(f"force on pure screw, unequal case = {F_uneq:.2f} nN")
print(f"largest shear stress, (110) surface = {shear110:.4f} GPa")
print(f"regular ripple 20 nm above interface = {ripple_near:.2e}")
print(f"regular ripple at mid-film (isotropic) = {ripple_mid:.1e}")
print(f"random positions, rms normal strain = {rms_normal:.5f}")
print(f"  same by direct sampling = {sample_e:.5f}")
print(f"random screw signs, rms shear (one array, isotropic) = {rms_shear:.5f}")
print(f"  same by direct sampling = {sample_s:.5f}")
print(f"second-order stretch from screw = {second_order:.2e}")
print(f"  relative to b_m/p = {100*second_order/relief:.2f} %")
print(f"expansion coefficients Si, Ge = {alpha_si*1e6:.1f}, "
      f"{alpha_ge*1e6:.1f} 1e-6/K")
print(f"thermal mismatch over {dT:.0f} K = {thermal:.2e}")
print(f"  relative to f = {100*thermal/f:.1f} %")
print(f"relaxation if f = {f_low:.4f}: {100*relief/f_low:.1f} %")
print(f"relaxation if f = {f_high:.4f}: {100*relief/f_high:.1f} %")
print(f"wafer thickness = {wafer/1e6:.1f} mm")
print(f"wafer stretch and bending share = {100*wafer_share:.2f} %")
print("every check passed")
```

Output:

```
lattice parameter a = 0.543 nm; mismatch f = 0.0080
film thickness h = 200 nm; spacing p = 40 nm
C11, C12, C44 = 166, 64, 80 GPa
Poisson ratio in isotropic field check = 0.28
Burgers vector length b = 0.3840 nm
screw part |b_l| = 0.1920 nm
in-plane edge part b_m = 0.1920 nm
normal edge part |b_n| = 0.2715 nm
whole edge part = 0.3325 nm
field average, normal strain = 0.004799
field average, shear strain (one array) = 0.002400
field average, tilt = 0.006787 rad
formula b_m/p = 0.004799
relaxation from b_m = 60.0 %
mistaken relaxation from |b| = 120.0 %
mistaken relaxation, whole edge = 103.9 %
residual compressive strain = 0.00320
spacing for full relief, b_m/f = 24.0 nm
mistaken spacing |b|/f = 48.0 nm
biaxial modulus M = 180.7 GPa
initial film stress = -1.445 GPa
initial threading force, least of 4 = 55.49 nN
initial threading force, largest of 4 = 55.49 nN
film energy, no dislocations = 2.312 J/m^2
film energy, relief without screw = 0.370 J/m^2
film energy, screws as twist = 0.370 J/m^2
film energy, screws as shear = 0.840 J/m^2
twist of two arrays = 0.00480 rad = 0.275 deg
shear strain of two arrays = 0.00480
screw strain along [100], [010] = -0.00240, 0.00240
unequal mismatch f1, f2 = 0.0080, 0.0040
force on pure screw, unequal case = 15.67 nN
largest shear stress, (110) surface = 0.1749 GPa
regular ripple 20 nm above interface = 6.09e-04
regular ripple at mid-film (isotropic) = 1.3e-08
random positions, rms normal strain = 0.00071
  same by direct sampling = 0.00068
random screw signs, rms shear (one array, isotropic) = 0.00046
  same by direct sampling = 0.00045
second-order stretch from screw = 1.15e-05
  relative to b_m/p = 0.24 %
expansion coefficients Si, Ge = 2.6, 5.9 1e-6/K
thermal mismatch over 550 K = 3.63e-04
  relative to f = 4.5 %
relaxation if f = 0.0075: 64.0 %
relaxation if f = 0.0085: 56.5 %
wafer thickness = 0.7 mm
wafer stretch and bending share = 0.11 %
every check passed
```
